Why BaTiO3 film phase boundaries depend on the Landau parameter set

**The situation**

A BaTiO3 film on a thick substrate is cooled from its paraelectric state. The substrate fixes the in-plane lattice, and the designer wants to know when polarization appears and when it later changes direction. Take three Landau polynomials for BaTiO3 and a misfit strain of +0.1 %. They place the first transition within 8 K of one another and the second within 52 K. All three describe similar bulk crystals. Why do they disagree so much more about the second transition?

The film is a single domain with ideal electrodes. The in-plane strains are u1 = u2 = um and u6 = 0, and the out-of-plane stresses vanish. P3 is normal to the film. The phases are p (P = 0), c (P3 alone), aa (P1 = P2, P3 = 0), r (P1 = P2, with P3) and ac (P1 and P3). The stress-free energy density is

f = a1 ΣPi² + a11 ΣPi⁴ + a12 Σ(i<j) Pi²Pj² + a111 ΣPi⁶ + a112 ΣPi⁴(Pj² + Pk²) + a123 P1²P2²P3² + eighth order,

with a1 = a0(T − θ). Among the eighth-order terms, a1111 multiplies ΣPi⁸ and a1112 multiplies ΣPi⁶(Pj² + Pk²).

**What the substrate adds**

Without stress, the crystal would take the strains

e1 = Q11P1² + Q12(P2² + P3²)
e2 = Q11P2² + Q12(P1² + P3²)
e6 = Q44P1P2.

The substrate must supply the differences v1 = um − e1, v2 = um − e2 and −e6. Only in-plane stresses act, so v1 = s11σ1 + s12σ2 and v2 = s12σ1 + s11σ2. Adding and subtracting these gives

σ1 + σ2 = (v1 + v2)/(s11 + s12)
σ1 − σ2 = (v1 − v2)/(s11 − s12).

The elastic energy ½(σ1v1 + σ2v2) plus the shear part is therefore

(v1 + v2)²/[4(s11 + s12)] + (v1 − v2)²/[4(s11 − s12)] + Q44²P1²P2²/(2s44).

Write S = s11 + s12 and w = P1² + P2². Since v1 + v2 = 2um − (Q11 + Q12)w − 2Q12P3², the first term equals

[um − ½(Q11 + Q12)w − Q12P3²]²/S.

Expanding the square and collecting powers of P gives the film coefficients:

A1 = a1 − um(Q11 + Q12)/S (multiplies P1² + P2²)
A3 = a1 − 2umQ12/S (multiplies P3²)
A33 = a11 + Q12²/S (multiplies P3⁴)
A13 = a12 + Q12(Q11 + Q12)/S (multiplies wP3²).

The second term contains v1 − v2 = −(Q11 − Q12)(P1² − P2²). Together with the w² part of the first term and the shear term, it gives

A11 = a11 + (Q11 + Q12)²/(4S) + (Q11 − Q12)²/[4(s11 − s12)]
A12 = a12 + (Q11 + Q12)²/(2S) − (Q11 − Q12)²/[2(s11 − s12)] + Q44²/(2s44).

Misfit strain enters the quadratic coefficients alone, apart from the constant um²/S. Clamping changes the quartic ones. The sixth and eighth orders are untouched.

**First contribution: the quadratic coefficients**

For small P3 the c phase has energy A3P3² + A33P3⁴. If A33 > 0 and the higher orders create no lower minimum at larger P3, the minimum moves continuously away from zero when A3 changes sign. For aa, with P1² = P2² = q, the energy is 2A1q + (2A11 + A12)q², and the change occurs at A1 = 0 if the bracket is positive and, again, no lower minimum exists at larger P. Hence

T(p–c) = θ + 2umQ12/(a0S)
T(p–aa) = θ + um(Q11 + Q12)/(a0S).

No quartic or higher bulk coefficient appears. The lines still depend on electrostriction and compliance, so "quadratic" refers to the film's coefficients.

The statement fails if the transition is first order. With A33 < 0 and a111 > 0, the polar and nonpolar energies are equal when A3 + A33z + a111z² has a double root in z = P3². That requires A3 = A33²/(4a111), which brings the higher coefficients back.

The numbers below use rough, rounded coefficients of the kinds in published use: set A of sixth order, sets B and C of eighth order. All share Q11 = 0.11, Q12 = −0.043, Q44 = 0.059 m⁴/C² and s11 = 8.3, s12 = −2.7, s44 = 9.24 in 10⁻¹² Pa⁻¹, so that the Landau coefficients alone differ. For set A at um = −0.1 %,

T(p–c) = 381 + 2(0.001)(0.043)/[(3.34×10⁵)(5.6×10⁻¹²)] = 381 + 46 = 427 K.

Sets B and C give 425 and 434 K. The values of θ, 381, 388 and 391 K, differ by 10 K, but set A combines the lowest θ with the smallest a0 and so the largest strain shift. The two differences partly cancel.

This agreement is local. The strain shift of A exceeds that of B by about 9 K for each 0.1 % of compression. Extrapolated linearly to −1 %, far beyond the temperatures examined here, their lines would lie about 80 K apart.

**Second contribution: the higher coefficients**

Inside the c phase put p = P3². Minimising the energy over p gives

A3 + 2A33p + 3a111p² + 4a1111p³ = 0.

Now add a small P1. Collecting everything proportional to P1² shows that c loses stability when

A1 + A13p + a112p² + a1112p³ = 0.

Both equations must hold together. The first fixes p and the second asks whether the crystal at that p resists tilting. Every coefficient shown affects the answer because p is not zero.

Taking p small does not remove the dependence. To leading order p = −A3/(2A33), and the limit becomes

A1 = kA3, k = A13/(2A33).

If c and aa compete directly, their leading-order energies are −A3²/(4A33) and −A1²/(2A11 + A12). Equating them again requires quartic coefficients.

Clamping makes k sensitive. At each set's own θ, in units of 10⁸ J m⁵/C⁴, A33 is

A: −2.58 + 3.30 = 0.72
B: −2.10 + 3.30 = 1.20
C: −2.66 + 3.30 = 0.64.

The largest and smallest |a11| differ by a factor of 1.3, while the remainders differ by 1.9. A13 is also a difference, because clamping subtracts 0.043 × 0.067/(5.6×10⁻¹²) = 5.1 in the same units. For A it leaves 3.23 − 5.14 = −1.91, and for B 7.97 − 5.14 = +2.83. The resulting k values are −1.33, +1.17 and −1.05 for A, B and C. Even the sign differs. Near the point where the lines meet, P3 favours an added in-plane component in A and C and opposes it in B.

**Why similar bulk crystals allow this**

Bulk data constrain combinations of coefficients. In the bulk tetragonal phase the condition for Ps is a1 + 2a11p + 3a111p² + 4a1111p³ = 0, now with p = Ps². At 298 K its four terms, in 10⁷ J m/C², are

A: −2.8, −9.1, +11.9, 0
B: −3.7, −2.8, +1.8, +4.8
C: −3.4, −8.6, +6.0, +6.0.

Each row cancels to within rounding, and Ps is 26.5, 26.0 and 26.0 μC/cm². The quartic terms nevertheless differ threefold. The film adds the same clamping terms to each polynomial and examines it at a polarization of different size or direction, where these compensations need not hold. At 298 K the change in size is small: P3 at the c edge is 3 to 5 % below Ps. At the aa edge it is mainly the direction that differs.

One film state does remain tied to the bulk. At um = Q12Ps² the c film has v1 = v2 = 0 and is stress-free. A small P1 changes v1 and v2 in proportion to P1², so the elastic energy changes as P1⁴. The coefficient of P1² is then the bulk one, 1/(2ε0χa), where χa is the transverse susceptibility. This occurs at um ≈ −0.29 to −0.30 %, where the sets give χa between about 3100 and 3600.

At 298 K the c phase ends at −0.18 % for A and B and −0.21 % for C, about 0.1 % from that anchor. The aa film has no such state, since its free shear e6 = Q44P1² is nonzero while u6 = 0. It starts at +0.16, +0.15 and +0.09 %. The spread is 0.07 % on the aa side and 0.03 % on the c side. The anchor is a plausible reason for this asymmetry, but three sets do not prove it.

**Weighing the two contributions**

Minimising over all three polarization components gives the lower limit of each phase on cooling, to ±0.5 K:

c at −0.1 %: A 341.5 K, B 329.5 K, C 349.5 K
aa at +0.1 %: A 339.5 K, B 322.5 K, C 287.5 K.

The spreads are 20 and 52 K, against 8 K for p–c and 7 K for p–aa. The sets also disagree about what follows: on leaving c, A and B enter r, whereas C enters ac.

The aa transition in C is first order. Below about 287.5 K the r phase has the lower energy, although aa remains stable against a small P3 down to 275 K. This jump reduces the spread. The stability limits alone, 339, 322 and 275 K, span 64 K.

To isolate the higher coefficients, give all sets the quadratic term of B. The paraelectric lines then coincide, while the ferroelectric spreads become 27 K on the c side and 63 to 64 K on the aa side.

To isolate the quadratic term, give all sets the higher coefficients of B. The ferroelectric spreads become 21 and 22 K. These can be derived. B's higher coefficients do not vary with temperature, so at fixed um the transition occurs at one value a1*, and

T = θ + a1*/a0.

For c at −0.1 %, B gives a1* = 4.124×10⁵ × (329.4 − 388) = −2.42×10⁷ J m/C². The three temperatures are then

A: 381 − 72 = 309 K
B: 329 K
C: 391 − 67 = 324 K.

On the paraelectric lines a1* is positive, and A's small a0 offsets its low θ. Here a1* is negative, and the two differences add. A quadratic disagreement worth 8 K above θ is thus worth 21 K below it.

The parts do not sum to the whole: 27 and 21 K accompany an actual spread of 20 K. On this side the two contributions oppose each other. Compared with B at 329 K, the quadratic terms of A and C alone lower the transition, to 309 and 324 K, while including their own higher coefficients raises it to 341.5 and 349.5 K. The sizes also depend on the reference. With A, B or C in that role, the higher coefficients alone give 59 to 66 K on the aa side and the quadratic term alone 11 to 22 K. On the c side the ranges are 27 to 35 K and 6 to 21 K. The higher coefficients are the larger part each time, though with B as reference the c-side contributions are of similar size.

**The choice of measure**

At 420 K the paraelectric boundary strains spread by 0.018 % (p–c) and 0.023 % (p–aa), less than the 0.028 and 0.069 % found for the ferroelectric edges at 298 K (a strain grid of 0.005 % gives 0.030 and 0.070 %). Divided by the mean boundary strain, however, the figures are 22 % for both paraelectric lines, 15 % for the c edge and 53 % for the aa edge. By this relative measure the c edge varies less than the paraelectric lines. The relative figure for those lines depends on the temperature chosen, however, and grows towards θ, where the mean boundary strain vanishes.

The misfit strain matters too. At −0.2 % the c edge spreads by only 11 K, while the formula for p–c gives a spread of 14 K, set by B and C. Set A falls between them, but its value is only formal: near 473 K its a111 is negative and, without eighth-order terms, its energy has no lower bound. Neither spread follows a simple trend. Under growing compression the p–c spread first narrows, from 10 K at um = 0 to about 7 K near −0.08 %, and then widens. The c-edge spread falls to 11 K at −0.2 % but is 14 K at −0.25 %, although the edge is then closer to its stress-free anchor. Closeness to the anchor alone does not fix the spread. The higher coefficients always enter the ferroelectric boundaries, but a larger spread there is not guaranteed.

**Beside a real film**

The sets give bulk transitions near 400, 280 and 200 K, roughly those of real BaTiO3. The strains of ±0.1 % are small: a fully coherent film on SrTiO3 would be compressed by more than 2 %, so the example resembles a largely relaxed film. Several effects left out are comparable in size with the c-side spreads discussed.

- **Electromechanical constants.** With Q11 = 0.10, Q12 = −0.034, Q44 = 0.029 m⁴/C² and s11 = 9.07, s12 = −3.19, s44 = 8.2 in 10⁻¹² Pa⁻¹, set B loses c at 303.5 K instead of 329.5 K, and aa at 310.5 K instead of 322.5 K. With these constants in all three sets, the aa-side contrast survives (about 55 K against 7.5 K for p–aa), while on the c side it nearly disappears (about 10 K against 7 K for p–c). At um = −0.1 %, p–c stays continuous in A and C. In set B, A33 becomes −2.10 + 1.97 = −0.13, so p–c turns weakly first order. The sixth-order formula puts the resulting shift near 0.1 K.
- **Thermal mismatch.** A rough 3×10⁻⁶ K⁻¹ over 100 K changes um by 0.03 %, as much as the c-edge spread.
- **Screening.** If each electrode has an effective screening length λ, the film field is −2λP3/(ε0h), which adds λ/(ε0h) to A3. For λ = 0.01 nm, thickness h = 100 nm and um = −0.1 %, p–c falls by 27 K in set B, while the lower limit of c rises by only about 6 K. Below about 0.04 % compression, aa would appear before c.
- **Domains.** For B at um = 0 and 298 K, r lies 536 kJ/m³ below c. Domain formation could release at most 569 kJ/m³, the film's excess over the bulk minimum. This is a bound, but it is large enough that a single-domain diagram may name the wrong state.

A device that relies on a ferroelectric–ferroelectric boundary therefore needs that boundary located by measurement on the film itself. Agreement among parameter sets on the paraelectric line says little about it. Most of the values are in the numerical output.

Values computed for the example and the checks

```
Q11,Q12,Q44 (m4/C2): 0.11 -0.043 0.059
s11,s12,s44 (1e-12/Pa): 8.3 -2.7 9.24
Coefficients at 298 K: a11,a12 in 1e8; a111,a112,a123 in 1e9;
 a1111,a1112,a1122,a1123 in 1e10 (SI)
A: a0=3.340e5 J m/(C2 K), theta=381 K
   -6.48 3.23 | 8.00 4.47 4.91 | 0.00 0.00 0.00 0.00
B: a0=4.124e5 J m/(C2 K), theta=388 K
   -2.10 7.97 | 1.29 -1.95 -2.50 | 3.86 2.53 1.64 1.37
C: a0=3.610e5 J m/(C2 K), theta=391 K
   -6.38 -2.43 | 4.36 -2.20 55.10 | 4.84 25.30 28.00 9.35
A bulk transitions (K, +-0.5): 392.5 282.5 201.5
B bulk transitions (K, +-0.5): 397.5 281.5 202.5
C bulk transitions (K, +-0.5): 403.5 284.5 187.5
A at theta: a11=-2.58, clamping=+3.30, A33=0.72 (1e8 SI), A13/(2 A33)=-1.33
B at theta: a11=-2.10, clamping=+3.30, A33=1.20 (1e8 SI), A13/(2 A33)=1.17
C at theta: a11=-2.66, clamping=+3.30, A33=0.64 (1e8 SI), A13/(2 A33)=-1.05
A um=-0.1%: p-c 427.0 K (scan 426.5), c-r 341.5 K, stability limit 341.5 K
B um=-0.1%: p-c 425.2 K (scan 425.5), c-r 329.5 K, stability limit 329.4 K
C um=-0.1%: p-c 433.5 K (scan 433.5), c-ac 349.5 K, stability limit 349.4 K
A um=+0.1%: p-aa 416.8 K (scan 416.5), aa-r 339.5 K, stability limit 339.3 K
B um=+0.1%: p-aa 417.0 K (scan 416.5), aa-r 322.5 K, stability limit 322.4 K
C um=+0.1%: p-aa 424.1 K (scan 424.5), aa-r 287.5 K, stability limit 275.0 K
Spread um=-0.1% (K): para 8, ferro 20
  common quadratic (B): para 0, ferro 27; common higher (B): para 8, ferro 21
Spread um=+0.1% (K): para 8, ferro 52
  common quadratic (B): para 0, ferro 63; common higher (B): para 8, ferro 22
A 298 K: c ends -0.1825%, aa starts 0.1575%, order c-r-aa
   420 K: p-c -0.0848%, p-aa 0.1089%
B 298 K: c ends -0.1775%, aa starts 0.1475%, order c-r-aa
   420 K: p-c -0.0859%, p-aa 0.1103%
C 298 K: c ends -0.2075%, aa starts 0.0875%, order c-ac-r-aa
   420 K: p-c -0.0682%, p-aa 0.0875%
Strain spread (%): c edge 0.030, aa edge 0.070, p-c 0.018, p-aa 0.023
A bulk tetragonal 298 K: Ps=26.5 uC/cm2, um=-0.302%, chi_a=3298
B bulk tetragonal 298 K: Ps=26.0 uC/cm2, um=-0.291%, chi_a=3600
C bulk tetragonal 298 K: Ps=26.0 uC/cm2, um=-0.291%, chi_a=3093
Other Q11,Q12,Q44: 0.1 -0.034 0.029 ; s (1e-12/Pa): 9.07 -3.19 8.2
  B with these, um=-0.1%: para 416.5 K, ferro 303.5 K (to r)
  B with these, um=+0.1%: para 415.5 K, ferro 310.5 K (to r)
Thermal misfit 3e-06/K over 100 K: 0.030% strain
Screening length 0.01 nm per electrode, film 100 nm: p-c lowered 27 K (B)
B, 298 K, um=0: phase r, below c by 536 kJ/m3;
  domains could release at most 569 kJ/m3
```
